# Dispersion Energy from Density Responses, and Its C6 Limit: test program

```python
"""Dispersion energy of two finite fragments A and B (Hartree atomic units).

Result under test:
    E_disp = -(1/2pi) int_0^inf du Tr[chi_A(iu) v chi_B(iu) v]
and, because every chi conserves charge (its rows sum to zero),
for fragments with isotropic polarizabilities at large separation R,
    E_disp -> -C6/R^6,  C6 = (3/pi) int_0^inf du alpha_A(iu) alpha_B(iu).

chi(iu)  : density response to a potential energy growing as exp(u t)
v        : Coulomb interaction between sites of A and sites of B
alpha    : dipole polarizability, -sum_ij r_i chi_ij r_j
Model    : each fragment has point sites and two interacting electrons of
           opposite spin; electrons never hop between fragments.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants
from scipy.integrate import simpson
from scipy.linalg import eigh, expm

ONSITE_REPULSION = 1.0
HARTREE_EV = constants.value("Hartree energy in eV")
BOHR_ANGSTROM = constants.value("Bohr radius") * 1e10

# Gauss-Legendre nodes mapped from (-1, 1) to (0, infinity)
nodes, node_weights = np.polynomial.legendre.leggauss(80)
freqs = (1 + nodes) / (1 - nodes)
weights = node_weights * 2 / (1 - nodes) ** 2


def build_fragment(positions, hopping, bond_cutoff, site_energy):
    """Diagonalize the two-electron Hamiltonian of one isolated fragment."""
    pos = np.array(positions, dtype=float)
    n = len(pos)
    dist = np.linalg.norm(pos[:, None] - pos[None], axis=2)
    bonded = (dist > 0) & (dist < bond_cutoff)
    one_body = -hopping * bonded + np.diag(site_energy)
    repulsion = 1 / (dist + np.eye(n))
    np.fill_diagonal(repulsion, ONSITE_REPULSION)
    unit = np.eye(n)
    ham = (np.kron(one_body, unit) + np.kron(unit, one_body)
           + np.diag(repulsion.ravel()))
    # occupation[i, state]: electrons on site i in basis state |p up, q down>
    occupation = (np.kron(unit, np.ones(n)) + np.kron(np.ones(n), unit))
    energies, vectors = np.linalg.eigh(ham)
    ground = vectors[:, 0]
    return SimpleNamespace(
        pos=pos, ham=ham, occupation=occupation, ground=ground,
        energy=energies[0], omega=energies[1:] - energies[0],
        rho=(occupation * ground) @ vectors[:, 1:],
        density=occupation @ ground ** 2,
        background=np.full(n, 2 / n))


def chi(frag, u):
    factor = 2 * frag.omega / (frag.omega ** 2 + u ** 2)
    return -(frag.rho * factor) @ frag.rho.T


def chi_on_grid(frag):
    return np.array([chi(frag, u) for u in freqs])


def alpha(frag, u, origin=(0, 0, 0)):
    r = frag.pos - np.array(origin)
    return -r.T @ chi(frag, u) @ r


def coulomb(a, b, shift):
    diff = a.pos[:, None] - b.pos[None] - np.array(shift)
    return 1 / np.linalg.norm(diff, axis=2)


def trace_energy(chi_a, chi_b, v):
    traces = [np.trace(xa @ v @ xb @ v.T) for xa, xb in zip(chi_a, chi_b)]
    return -np.dot(weights, traces) / (2 * np.pi)


def coupling(a, b, v):
    """Diagonal of the inter-fragment interaction, backgrounds included."""
    charge_a = a.occupation - a.background[:, None]
    charge_b = b.occupation - b.background[:, None]
    return (charge_a.T @ v @ charge_b).ravel()


def pair_hamiltonian(a, b):
    return (np.kron(a.ham, np.eye(len(b.ham)))
            + np.kron(np.eye(len(a.ham)), b.ham))


def second_order(ham, perturbation, h):
    """Coefficient of s^2 in the lowest eigenvalue of ham + s*perturbation."""
    def lowest(s):
        return np.linalg.eigvalsh(ham + s * np.diag(perturbation))[0]
    return (-lowest(2 * h) + 16 * lowest(h) - 30 * lowest(0.0)
            + 16 * lowest(-h) - lowest(-2 * h)) / (24 * h ** 2)


# ---------- low-symmetry pair: tests of the general formula ----------
low_a = build_fragment([[0, 0, 0], [1.2, 0, 0], [0.2, 1.3, 0.1],
                        [0.3, 0.4, 1.4]], 0.2, np.inf, [0, 0.1, -0.1, 0.2])
low_b = build_fragment([[0, 0, 0], [1.1, 0.5, 0], [-0.3, 0.9, 1.0]],
                       0.3, np.inf, [0, 0.2, -0.1])
low_shift = np.array([1.0, 2.0, 4.0])
low_v = coulomb(low_a, low_b, low_shift)
low_chi_a, low_chi_b = chi_on_grid(low_a), chi_on_grid(low_b)

# response from real-time propagation of the Kubo commutator
u_test, dt, steps = 0.5, 0.01, 6000
bra = low_a.occupation * low_a.ground
state = bra.T.astype(complex)
propagator = expm(-1j * dt * (low_a.ham - low_a.energy * np.eye(16)))
kubo = []
for step in range(steps + 1):
    kubo.append(2 * np.imag(bra @ state) * np.exp(-u_test * step * dt))
    state = propagator @ state
chi_time = simpson(np.array(kubo), dx=dt, axis=0)
chi_states = chi(low_a, u_test)
kubo_error = np.max(np.abs(chi_time - chi_states))
assert kubo_error < 1e-6

# dispersion from exact total energies, induction removed
total_2 = second_order(pair_hamiltonian(low_a, low_b),
                       coupling(low_a, low_b, low_v), 0.1)
field_on_a = low_v @ (low_b.density - low_b.background)
field_on_b = low_v.T @ (low_a.density - low_a.background)
induction_a = second_order(low_a.ham, field_on_a @ low_a.occupation, 0.1)
induction_b = second_order(low_b.ham, field_on_b @ low_b.occupation, 0.1)
disp_exact = total_2 - induction_a - induction_b
disp_trace = trace_energy(low_chi_a, low_chi_b, low_v)
assert abs(disp_trace / disp_exact - 1) < 1e-5

# the same energy as an explicit double sum over excited states
matrix = low_a.rho.T @ low_v @ low_b.rho
disp_sum = -np.sum(matrix ** 2 / (low_a.omega[:, None] + low_b.omega))
assert abs(disp_trace / disp_sum - 1) < 1e-9

# charge conservation and its consequence, an origin-free polarizability
row_sum = max(np.max(np.abs(x.sum(axis=1))) for x in (*low_chi_a, *low_chi_b))
assert row_sum < 1e-12
assert np.allclose(alpha(low_a, 0.3), alpha(low_a, 0.3, (5, -3, 2)), atol=1e-10)

# anisotropic R^-6 law; the 1/R correction is removed by extrapolation
direction = low_shift / np.linalg.norm(low_shift)
tensor = np.eye(3) - 3 * np.outer(direction, direction)
c6_tensor = np.dot(weights, [np.trace(alpha(low_a, u) @ tensor
                                      @ alpha(low_b, u) @ tensor)
                             for u in freqs]) / (2 * np.pi)
scaled = [-trace_energy(low_chi_a, low_chi_b,
                        coulomb(low_a, low_b, r * direction)) * r ** 6
          for r in (200.0, 400.0)]
c6_tensor_limit = 2 * scaled[1] - scaled[0]
assert abs(c6_tensor_limit / c6_tensor - 1) < 3e-3

# ---------- worked example: two octahedra ----------
radius_a, radius_b, hop_a, hop_b = 1.0, 1.5, 0.20, 0.15
corners = np.vstack([np.eye(3), -np.eye(3)])
oct_a = build_fragment(radius_a * corners, hop_a, 1.5 * radius_a, np.zeros(6))
oct_b = build_fragment(radius_b * corners, hop_b, 1.5 * radius_b, np.zeros(6))
chi_a, chi_b = chi_on_grid(oct_a), chi_on_grid(oct_b)
for frag in (oct_a, oct_b):
    assert np.allclose(frag.density, frag.background, atol=1e-10)
    assert np.allclose(alpha(frag, 0.4), alpha(frag, 0.4)[0, 0] * np.eye(3),
                       atol=1e-10)
    by_field = -2 * second_order(frag.ham, frag.pos[:, 2] @ frag.occupation,
                                 0.01)
    assert abs(by_field / alpha(frag, 0)[2, 2] - 1) < 1e-5

alpha_a = np.array([alpha(oct_a, u)[2, 2] for u in freqs])
alpha_b = np.array([alpha(oct_b, u)[2, 2] for u in freqs])
c6 = 3 / np.pi * np.dot(weights, alpha_a * alpha_b)
dip2_a = np.sum((oct_a.pos.T @ oct_a.rho) ** 2, axis=0)
dip2_b = np.sum((oct_b.pos.T @ oct_b.rho) ** 2, axis=0)
c6_sum = 2 / 3 * np.sum(np.outer(dip2_a, dip2_b)
                        / (oct_a.omega[:, None] + oct_b.omega))
assert abs(c6_sum / c6 - 1) < 1e-9


def octahedra_energy(distance, response_a=chi_a, response_b=chi_b):
    v = coulomb(oct_a, oct_b, (0, 0, distance))
    return trace_energy(response_a, response_b, v)


# inversion symmetry leaves a relative correction of order 1/R^2
far = [-octahedra_energy(r) * r ** 6 for r in (40.0, 80.0)]
c6_limit = (4 * far[1] - far[0]) / 3
assert abs(c6_limit / c6 - 1) < 1e-4

# exact ground state of the full four-electron model
exact = {}
for distance, tolerance in ((6.0, 0.02), (10.0, 0.005)):
    v = coulomb(oct_a, oct_b, (0, 0, distance))
    full = pair_hamiltonian(oct_a, oct_b) + np.diag(coupling(oct_a, oct_b, v))
    lowest = eigh(full, eigvals_only=True, subset_by_index=[0, 0])[0]
    exact[distance] = lowest - oct_a.energy - oct_b.energy
    assert abs(octahedra_energy(distance) / exact[distance] - 1) < tolerance

# responses cut to their site-diagonal part no longer conserve charge
cut_a = np.array([np.diag(np.diag(x)) for x in chi_a])
cut_b = np.array([np.diag(np.diag(x)) for x in chi_b])
q_a, q_b = cut_a.sum(axis=(1, 2)), cut_b.sum(axis=(1, 2))
coef_2 = np.dot(weights, q_a * q_b) / (2 * np.pi)
coef_4 = np.dot(weights, -q_a * alpha_b) / (2 * np.pi)
exponents = []
for resp_a, resp_b, power, coef in ((chi_a, chi_b, 6, c6),
                                    (cut_a, chi_b, 4, coef_4),
                                    (cut_a, cut_b, 2, coef_2)):
    near_e = octahedra_energy(200.0, resp_a, resp_b)
    far_e = octahedra_energy(400.0, resp_a, resp_b)
    exponents.append(np.log2(far_e / near_e))
    assert abs(exponents[-1] + power) < 0.01
    assert abs(-far_e * 400.0 ** power / coef - 1) < 1e-3

# ---------- printed results ----------
print("LOW-SYMMETRY TEST PAIR")
print(f"separation of origins: {np.linalg.norm(low_shift):.4f} bohr")
print(f"chi(iu), time vs states, max diff: {kubo_error:.1e} a.u.")
print(f"largest row sum of chi: {row_sum:.1e} a.u.")
print(f"total second-order energy: {total_2:.8e} hartree")
print(f"induction of A: {induction_a:.8e} hartree")
print(f"induction of B: {induction_b:.8e} hartree")
print(f"dispersion, exact energies: {disp_exact:.8e} hartree")
print(f"dispersion, trace formula:  {disp_trace:.8e} hartree")
print(f"dispersion, sum of states:  {disp_sum:.8e} hartree")
print(f"R^-6 coefficient, tensor formula: {c6_tensor:.5f} hartree bohr^6")
print(f"R^-6 coefficient, from energies:  {c6_tensor_limit:.5f} hartree bohr^6")
print("TWO OCTAHEDRA")
print(f"on-site repulsion: {ONSITE_REPULSION:.2f} hartree")
for name, frag, radius, hop, dip2 in (("A", oct_a, radius_a, hop_a, dip2_a),
                                      ("B", oct_b, radius_b, hop_b, dip2_b)):
    first = frag.omega[dip2 > 1e-8].min()
    print(f"{name}: radius {radius:.2f} bohr, hopping {hop:.2f} hartree")
    print(f"{name}: lowest dipole excitation {first:.5f} hartree")
print("u (hartree), alpha_A(iu), alpha_B(iu) (bohr^3):")
for u in (0.0, 0.5, 1.0, 2.0):
    print(f"  {u:.1f}  {alpha(oct_a, u)[2, 2]:.5f}  {alpha(oct_b, u)[2, 2]:.5f}")
print(f"C6, frequency integral: {c6:.6f} hartree bohr^6")
print(f"C6, sum over states:    {c6_sum:.6f} hartree bohr^6")
print(f"C6, from energies:      {c6_limit:.6f} hartree bohr^6")
print(f"C6 converted: {c6 * HARTREE_EV * BOHR_ANGSTROM ** 6:.5f} eV angstrom^6")
print("R (bohr), E_disp (hartree), -C6/R^6 (hartree), ratio:")
for r in (6.0, 10.0, 20.0, 40.0):
    e = octahedra_energy(r)
    print(f"  {r:.0f}  {e:.5e}  {-c6 / r ** 6:.5e}  {-e * r ** 6 / c6:.5f}")
for r, e in exact.items():
    gap = 100 * (octahedra_energy(r) / e - 1)
    print(f"exact energy at R={r:.0f} bohr: {e:.5e} hartree")
    print(f"  trace formula deviates by {gap:.3f} percent")
print("decay exponent between R = 200 and 400 bohr:")
print(f"  both responses conserve charge: {exponents[0]:.4f}")
print(f"  only B conserves charge:        {exponents[1]:.4f}")
print(f"  neither conserves charge:       {exponents[2]:.4f}")
print(f"R^-4 coefficient, only B conserves: {coef_4:.5f} hartree bohr^4")
print(f"R^-2 coefficient, neither conserves: {coef_2:.5f} hartree bohr^2")
print("all assertions hold")
```

Printed output:

```
LOW-SYMMETRY TEST PAIR
separation of origins: 4.5826 bohr
chi(iu), time vs states, max diff: 5.2e-12 a.u.
largest row sum of chi: 1.6e-15 a.u.
total second-order energy: -1.08523623e-04 hartree
induction of A: -4.47663527e-06 hartree
induction of B: -4.67587788e-06 hartree
dispersion, exact energies: -9.93711095e-05 hartree
dispersion, trace formula:  -9.93711092e-05 hartree
dispersion, sum of states:  -9.93711092e-05 hartree
R^-6 coefficient, tensor formula: 0.55457 hartree bohr^6
R^-6 coefficient, from energies:  0.55451 hartree bohr^6
TWO OCTAHEDRA
on-site repulsion: 1.00 hartree
A: radius 1.00 bohr, hopping 0.20 hartree
A: lowest dipole excitation 0.88150 hartree
B: radius 1.50 bohr, hopping 0.15 hartree
B: lowest dipole excitation 0.68503 hartree
u (hartree), alpha_A(iu), alpha_B(iu) (bohr^3):
  0.0  1.35990  3.72311
  0.5  1.02896  2.43071
  1.0  0.59481  1.19184
  2.0  0.22137  0.39307
C6, frequency integral: 2.930426 hartree bohr^6
C6, sum over states:    2.930426 hartree bohr^6
C6, from energies:      2.930362 hartree bohr^6
C6 converted: 1.75101 eV angstrom^6
R (bohr), E_disp (hartree), -C6/R^6 (hartree), ratio:
  6  -9.84187e-05  -6.28092e-05  1.56695
  10  -3.37236e-06  -2.93043e-06  1.15081
  20  -4.73052e-08  -4.57879e-08  1.03314
  40  -7.21172e-10  -7.15436e-10  1.00802
exact energy at R=6 bohr: -9.80880e-05 hartree
  trace formula deviates by 0.337 percent
exact energy at R=10 bohr: -3.37151e-06 hartree
  trace formula deviates by 0.025 percent
decay exponent between R = 200 and 400 bohr:
  both responses conserve charge: -6.0003
  only B conserves charge:        -4.0003
  neither conserves charge:       -2.0000
R^-4 coefficient, only B conserves: 1.19325 hartree bohr^4
R^-2 coefficient, neither conserves: 1.33855 hartree bohr^2
all assertions hold
```
